## Phonon scattering by mass disorder with full dispersion

### Premises and conventions

A crystal has $N$ primitive cells of volume $V_c$, labelled by lattice vectors $\mathbf R_l$, with $n$ atomic sites $b$ per cell. Periodic boundary conditions hold and $N\to\infty$ at the end. The premises are:

1. The lattice is harmonic, and its force constants do not depend on which atoms occupy the sites.
2. Site $b$ carries mass $M_{b,i}$ with probability $f_{b,i}$, independently of all other sites.
3. The rate is calculated to second order in the mass fluctuations.

The mean mass and the relative fluctuation at cell $l$ are

$$M_b=\sum_i f_{b,i}M_{b,i},\qquad \varepsilon_b(l)=\frac{M_b(l)-M_b}{M_b}.$$

Here $M_b(l)$ is the actual mass and $M_b$ the mean. By premise 2,

$$\langle\varepsilon_b(l)\rangle=0,\qquad \langle\varepsilon_b(l)\,\varepsilon_{b'}(l')\rangle=g_b\,\delta_{bb'}\delta_{ll'},\qquad g_b=\sum_i f_{b,i}\left(1-\frac{M_{b,i}}{M_b}\right)^2 .$$

The reference crystal has mass $M_b$ on every site $b$. Let $\mathcal D$ be its dynamical matrix in the coordinates $\mathbf w_b(l)=\sqrt{M_b}\,\mathbf u_b(l)$, where $\mathbf u_b(l)$ is the displacement. Its orthonormal modes $\lambda=(\mathbf q,j)$ satisfy $\mathcal D\psi_\lambda=\omega_\lambda^2\psi_\lambda$, with

$$\psi_\lambda(l,b)=\frac{1}{\sqrt N}\,\mathbf e_b(\lambda)\,e^{i\mathbf q\cdot\mathbf R_l},\qquad \sum_b|\mathbf e_b(\lambda)|^2=1 .$$

All frequencies $\omega$ are angular. The scattering rate $1/\tau_\lambda$ is the energy passed to other modes per unit time, divided by the energy of mode $\lambda$.

### Equation for the mode amplitudes

Newton's equation $M_b(l)\ddot{\mathbf u}_b(l)=\text{force}$, divided by $\sqrt{M_b}$, reads

$$\bigl(1+\varepsilon_b(l)\bigr)\ddot{\mathbf w}_b(l)=-(\mathcal D\mathbf w)_b(l).$$

Insert $\mathbf w=\sum_\lambda a_\lambda(t)\psi_\lambda$ and project on $\psi_{\lambda'}$:

$$\ddot a_{\lambda'}+\omega_{\lambda'}^2a_{\lambda'}=-\sum_{\lambda''}\varepsilon_{\lambda'\lambda''}\ddot a_{\lambda''},$$

$$\varepsilon_{\lambda'\lambda}=\frac1N\sum_{l,b}\varepsilon_b(l)\,\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)\,e^{i(\mathbf q-\mathbf q')\cdot\mathbf R_l}.$$

At $t=0$ mode $\lambda$ alone is excited, with $a_\lambda=Ae^{-i\omega t}$ and $\omega=\omega_\lambda$. A complex solution stands for two real solutions, its real and imaginary parts, and their energies are added. The energy of a mode is then $\tfrac12(|\dot a|^2+\omega_\lambda^2|a|^2)$, which for the initial mode is $E_\lambda=\omega^2|A|^2$.

To first order in $\varepsilon$, every other mode is an oscillator driven from rest:

$$\ddot a_{\lambda'}+\omega'^2a_{\lambda'}=F e^{-i\omega t},\qquad F=\omega^2\varepsilon_{\lambda'\lambda}A,\qquad \omega'=\omega_{\lambda'} .$$

### Energy transfer

Define $c=\dot a_{\lambda'}-i\omega'a_{\lambda'}$ and $d=\dot a_{\lambda'}+i\omega'a_{\lambda'}$. Differentiation gives

$$\dot c=-i\omega'c+Fe^{-i\omega t},\qquad \dot d=+i\omega'd+Fe^{-i\omega t},$$

and the energy of the driven mode is $E_{\lambda'}=\tfrac14(|c|^2+|d|^2)$. Integration from rest gives

$$|c|^2=|F|^2\left|\int_0^t e^{i(\omega'-\omega)t'}dt'\right|^2=|F|^2\,\frac{\sin^2[(\omega'-\omega)t/2]}{[(\omega'-\omega)/2]^2},\qquad |d|\le\frac{2|F|}{\omega+\omega'} .$$

The bound on $d$ does not grow with time, so $d$ contributes nothing to a rate. Since $\int_{-\infty}^{\infty}(\sin x/x)^2dx=\pi$, the fraction in $|c|^2$ has area $2\pi t$ over $\omega'$. It acts as $2\pi t\,\delta(\omega-\omega')$ under two conditions. The limit $N\to\infty$ is taken first, so that the mode frequencies are dense. The time $t$ is long enough for the remaining summand to be constant across the peak, yet short compared with $\tau_\lambda$, so that first order suffices. Hence

$$\frac{dE_{\lambda'}}{dt}=\frac{\pi}{2}|F|^2\delta(\omega-\omega'),\qquad \frac{1}{E_\lambda}\frac{dE_{\lambda'}}{dt}=\frac{\pi}{2}\,\omega^2|\varepsilon_{\lambda'\lambda}|^2\,\delta(\omega-\omega') .$$

### Disorder average: the Tamura formula

In $\langle|\varepsilon_{\lambda'\lambda}|^2\rangle$ the double sum over sites keeps its diagonal terms alone, because different sites are uncorrelated. The phase factors cancel there, and the sum over $l$ gives $N$:

$$\langle|\varepsilon_{\lambda'\lambda}|^2\rangle=\frac1{N^2}\sum_{l,b}g_b\,|\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)|^2=\frac1N\sum_b g_b\,|\mathbf e_b^*(\lambda)\cdot\mathbf e_b(\lambda')|^2 .$$

Summation over the final modes gives

$$\boxed{\;\frac1{\tau_\lambda}=\frac{\pi}{2N}\,\omega^2\sum_{\lambda'}\delta(\omega-\omega_{\lambda'})\sum_b g_b\,|\mathbf e_b^*(\lambda)\cdot\mathbf e_b(\lambda')|^2\;}$$

The term $\lambda'=\lambda$ may be included, since its weight is one part in $N$. The frequencies and eigenvectors are those of the reference crystal at any wavevector; no long-wavelength assumption has been made.

### Sites of cubic symmetry

Define the local spectral matrix

$$P_b(\omega)=\frac1N\sum_{\lambda'}\delta(\omega-\omega_{\lambda'})\,\mathbf e_b(\lambda')\mathbf e_b^\dagger(\lambda').$$

It is the diagonal block, at one site $b$, of $\sum_{\lambda'}\delta(\omega-\omega_{\lambda'})\psi_{\lambda'}\psi_{\lambda'}^\dagger$. This operator is a function of $\mathcal D$, so it commutes with every symmetry operation of the reference crystal. An operation that fixes the site and has rotation matrix $R$ therefore gives $RP_bR^{T}=P_b$. In zinc blende the site group is $T_d$, under which vectors transform irreducibly. Schur's lemma then gives

$$P_b(\omega)=\frac{n_b(\omega)}{3}\,\mathbb 1,\qquad n_b(\omega)=\frac1N\sum_{\lambda'}|\mathbf e_b(\lambda')|^2\delta(\omega-\omega_{\lambda'}).$$

Here $n_b$ is the density of modes per cell projected on site $b$. Because $|\mathbf e_b^*(\lambda)\cdot\mathbf e_b(\lambda')|^2=\mathbf e_b^\dagger(\lambda)\,\mathbf e_b(\lambda')\,\mathbf e_b^\dagger(\lambda')\,\mathbf e_b(\lambda)$, the Tamura formula becomes

$$\frac1{\tau_\lambda}=\frac{\pi}{6}\,\omega^2\sum_b g_b\,|\mathbf e_b(\lambda)|^2\,n_b(\omega).$$

**One species on equivalent sites.** Let all sites be related by symmetry and have the same $g$. Let $D(\omega)$ be the density of modes of all branches per unit volume and unit angular frequency, and $V_0=V_c/n$ the volume per atom. Since $\sum_bn_b=V_cD$, each site has $n_b=V_0D$. With $\sum_b|\mathbf e_b|^2=1$,

$$\frac1\tau=\frac{\pi}{6}\,V_0\,g\,\omega^2D(\omega).$$

**GaAs with disorder on the Ga site.** Here $g_{\rm As}=0$. With $g=g_{\rm Ga}$,

$$\frac1{\tau_\lambda}=\frac{\pi}{6}\,g\,\omega^2\,|\mathbf e_{\rm Ga}(\lambda)|^2\,n_{\rm Ga}(\omega).$$

The Ga weight enters twice: once for the incoming mode and once for the final modes.

### Long wavelengths in a compound

For acoustic modes with $q\to0$, all atoms of a cell have the same displacement. Then $\mathbf e_b=\sqrt{M_b/M_c}\,\hat{\mathbf n}$, with $M_c=\sum_bM_b$ and a unit polarization vector $\hat{\mathbf n}$. If all modes at frequency $\omega$ are of this kind, $n_b=(M_b/M_c)V_cD$. With the mean mass per atom $\bar M=M_c/n$,

$$\frac1\tau=\frac{\pi}{6}V_c\,\omega^2D\sum_bg_b\left(\frac{M_b}{M_c}\right)^2=\frac{\pi}{6}V_0\,\Gamma\,\omega^2D,\qquad \Gamma=\frac1n\sum_b\left(\frac{M_b}{\bar M}\right)^2g_b .$$

The factor $1/n$ belongs to the convention in which $V_0$ is the volume per atom. For three branches with a common sound velocity $v$, $D=3\omega^2/(2\pi^2v^3)$, and hence $1/\tau=V_0\Gamma\omega^4/(4\pi v^3)$.

### The rate in the heat current

Let mass disorder be the sole scattering process in the steady, linearized Boltzmann equation. With group velocity $\mathbf v_\lambda$, equilibrium occupation $n^0_\lambda$ and deviation $\delta n_\lambda$,

$$\mathbf v_\lambda\cdot\nabla T\,\frac{\partial n^0_\lambda}{\partial T}=\sum_{\lambda'}W_{\lambda\lambda'}(\delta n_{\lambda'}-\delta n_\lambda),\qquad \sum_{\lambda'}W_{\lambda\lambda'}=\frac1{\tau_\lambda}.$$

The trial solution $\delta n_\lambda=-\tau_\lambda\,\mathbf v_\lambda\cdot\nabla T\,\partial n^0_\lambda/\partial T$ is correct if the return term $\sum_{\lambda'}W_{\lambda\lambda'}\delta n_{\lambda'}$ vanishes. For Ga disorder this term is proportional to $\mathbf e_{\rm Ga}^\dagger(\lambda)\,B\,\mathbf e_{\rm Ga}(\lambda)$, with

$$B=\sum_{\lambda'}\delta(\omega-\omega_{\lambda'})\,\tau_{\lambda'}(\mathbf v_{\lambda'}\cdot\nabla T)\,\mathbf e_{\rm Ga}(\lambda')\mathbf e_{\rm Ga}^\dagger(\lambda').$$

Time reversal pairs each mode with one at $-\mathbf q'$ that has the opposite velocity, the complex-conjugate eigenvector and the same $\tau$. Therefore $B=-B^*$. Since $B$ is also Hermitian, it is $i$ times a real antisymmetric matrix, which is equivalent to an axial vector linear in $\nabla T$. The twofold axes of $T_d$ allow each component of this vector to depend on the same component of $\nabla T$ alone. A mirror plane containing that cube axis reverses the axial component and preserves the component of $\nabla T$, so the coefficient is zero. Hence $B=0$, and $\tau_\lambda$ itself is the relaxation time in the heat current.

### A solvable zinc-blende model

To evaluate the formula with a full dispersion, assume that each Ga–As bond has energy $\tfrac12\kappa|\mathbf u_{\rm Ga}-\mathbf u_{\rm As}|^2$ and that there are no other forces. The three Cartesian directions then decouple. For Bloch amplitudes $U_1$ on Ga and $U_2$ on As,

$$(4\kappa-M_1\omega^2)U_1=\kappa S\,U_2,\qquad (4\kappa-M_2\omega^2)U_2=\kappa S^*U_1,$$

where $S$ is the sum of the phase factors of the four bonds. With cubic lattice constant $a$ and $(x,y,z)=a\mathbf q/2$,

$$|S|^2=4(1+s),\qquad s=\cos x\cos y+\cos y\cos z+\cos z\cos x .$$

At $q=0$ the optical frequency $\Omega$ satisfies $\Omega^2=4\kappa(M_1+M_2)/(M_1M_2)$. Put $\alpha=M_1/(M_1+M_2)$, $\beta=1-\alpha$ and $Y=\omega^2/\Omega^2$. The product of the two amplitude equations gives

$$\left(1-\frac Y\beta\right)\left(1-\frac Y\alpha\right)=\frac{1+s}{4}\quad\Longrightarrow\quad s=3-\frac{4Y(1-Y)}{\alpha\beta}.$$

Their ratio gives $|U_1|^2/|U_2|^2=(1-Y/\alpha)/(1-Y/\beta)$. Multiplying by $M_1/M_2=\alpha/\beta$ and normalizing yields the Ga weight

$$w\equiv|\mathbf e_{\rm Ga}|^2=\frac{\alpha-Y}{1-2Y}.$$

For $\alpha<\tfrac12$ the acoustic branch covers $0\le Y\le\alpha$ and the optical branch $\beta\le Y\le1$. At an acoustic frequency the three Cartesian polarizations therefore give $n_{\rm Ga}=3w\,\rho(s)\,|ds/d\omega|$, where $\rho(s)$ is the distribution of $s$ over the Brillouin zone, normalized to one. From $|ds/d\omega|=8Y(1-2Y)/(\alpha\beta\omega)$,

$$\frac1\tau=\frac{4\pi g\,\omega\,Y(\alpha-Y)^2}{\alpha\beta(1-2Y)}\,\rho(s).$$

**The distribution $\rho(s)$ for $0<s<3$.** The zone average equals the average over $0\le x,y,z\le\pi$, by periodicity and evenness. With $C=\cos z$, the surface of constant $s$ obeys

$$(\cos x+C)(\cos y+C)=s+C^2>0 .$$

Both factors are positive or both are negative. The map $(x,y,z)\to(\pi-x,\pi-y,\pi-z)$ exchanges the two cases and preserves $s$, so the positive case is counted twice. Integrating $\delta(s-s(x,y,z))$ over $y$ gives $1/[(\cos x+C)\sin y]$. The condition $\cos y\le1$ requires $\cos x\ge\cos X=(s-C)/(1+C)$. Solving for $\cos y$ gives

$$(\cos x+C)^2\sin^2y=(1+C)(\cos x-\cos X)\,[\,C+s+(1-C)\cos x\,].$$

Substitute $\sin(x/2)=k\sin\theta$, with

$$k^2=\sin^2\frac X2=\frac{1+2C-s}{2(1+C)} .$$

Then $\cos x-\cos X=2k^2\cos^2\theta$ and $dx=2k\cos\theta\,d\theta/\sqrt{1-k^2\sin^2\theta}$. The end-point singularity cancels:

$$\rho(s)=\frac{2\sqrt2}{\pi^3}\int_0^{Z}\!dz\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{(1+C)(1-k^2\sin^2\theta)\,[1+s-2(1-C)k^2\sin^2\theta]}},$$

with $\cos Z=(s-1)/2$, where $k=0$.

**Long-wavelength limit.** As $s\to3$, the integrand tends to $1/\sqrt8$ and $Z\to\sqrt{3-s}$, so $\rho\to\sqrt{3-s}/(2\pi^2)$. With $3-s\to4Y/(\alpha\beta)$,

$$\frac1{\tau_0}=\frac4\pi\,g\,\omega\,\alpha^2\left(\frac{Y}{\alpha\beta}\right)^{3/2}\propto\omega^4 .$$

The factor $\alpha^2=(M_1/M_c)^2$ is the compound weight found above.

### Numerical illustration

Take GaAs whose Ga sites hold the lighter Ga isotope with fraction 0.6 and the heavier one with fraction 0.4, while all As atoms have the same mass. The masses are 68.93 amu, 70.92 amu and 74.92 amu, respectively. The mean Ga mass is 69.73 amu. The definition of $g_b$, applied to the Ga site, gives $g$ = 1.95 × 10⁻⁴, and $\alpha$ = 0.482.

The bond model has a single zone-centre optical frequency. It is set to the compiled TO wavenumber of GaAs, 271 cm⁻¹ (listed by Peng Han 2011), so that $\hbar\Omega$ = 33.6 meV. The lattice constant cancels from the rate.

For an acoustic phonon of energy $\hbar\omega$ = 14 meV, the steps give:

| Quantity | Value |
|---|---|
| $Y=\omega^2/\Omega^2$ | 0.174 |
| $s$ | 0.701 |
| Ga weight $w$ | 0.472 |
| $\rho(s)$ | 0.184 |
| $1/\tau$ with full dispersion | 9.77 × 10⁸ s⁻¹ |
| $1/\tau_0$ from the long-wavelength formula | 7.13 × 10⁸ s⁻¹ |

The relaxation time of the model is $\tau$ = 1.02 ns. Its scattering rate is 1.37 times the value obtained by extending the $\omega^4$ law to this frequency. The Ga weight is slightly below its long-wavelength value $\alpha$, which lowers the rate. The increase therefore comes from the larger density of final modes in the full dispersion.